# How Strongly Do Electrons Interact in a Silicon Inversion Layer?: a program that tests the result

```python
"""Interaction parameter r_s of a Si(001)/SiO2 inversion layer.

Result under test: r_s = r0/a_eff = m/(kappa a0 sqrt(pi n)), about 2.6 for
n = 1e12 cm^-2, m = 0.19, kappa = (eps_si + eps_ox)/2.
r0: radius of the disc holding one electron; a_eff = a0 kappa/m.
Two valleys make Coulomb energy / Fermi energy equal to 2 r_s at T = 0.
Units inside: nm and eV. C = e^2/(4 pi eps0), K = hbar^2/m0.
Also sized: layer depth, gate, subbands, temperature, disorder, oxide field.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import j0, roots_genlaguerre

pi = np.pi
C = sc.e / (4 * pi * sc.epsilon_0) * 1e9
K = sc.hbar**2 / sc.m_e / sc.e * 1e18
a0 = K / C
eps_si, eps_ox = 11.7, 3.9
m, m_z = 0.19, 0.916
n, n_depl = 0.01, 0.001          # nm^-2; 0.01 nm^-2 = 1e12 cm^-2
d_ox = 10.0                      # nm
mobility = 1.0                   # m^2/Vs = 10000 cm^2/Vs
barrier, m_ox = 3.1, 0.5         # eV, free-electron masses

kappa = (eps_si + eps_ox) / 2
r0 = 1 / np.sqrt(pi * n)
a_eff = a0 * kappa / m


def rs_formula(density, permittivity=kappa):
    return m / (permittivity * a0 * np.sqrt(pi * density))


r_s = rs_formula(n)
assert round(r_s, 1) == 2.6


# Interface electrostatics: closed form against a finite-volume solution
def reflection(q, gate):
    ox = eps_ox / np.tanh(q * d_ox) if gate else eps_ox
    return (eps_si - ox) / (eps_si + ox)


def phi_formula(q, z, zs, gate):
    return 2 * pi / (eps_si * q) * (np.exp(-q * abs(z - zs))
                                    + reflection(q, gate) * np.exp(-q * (z + zs)))


def phi_numeric(q, z, zs, gate, h=0.02, far=80.0):
    left = -d_ox if gate else -far
    cells = int(round((far - left) / h))
    edges = left + h * (np.arange(cells) + 0.5)
    eps = np.where(edges < 0, eps_ox, eps_si)
    size = cells - 1
    band = np.zeros((3, size))
    band[1] = (eps[:-1] + eps[1:]) * (1 / h + h * q**2 / 2)
    band[0, 1:] = -eps[1:-1] / h
    band[2, :-1] = -eps[1:-1] / h
    source = np.zeros(size)
    source[int(round((zs - left) / h)) - 1] = 4 * pi
    sol = solve_banded((1, 1), band, source)
    return sol[int(round((z - left) / h)) - 1]


for q in (1 / r0, 0.5):
    for gate in (False, True):
        for z, zs in ((0.0, 0.0), (2.0, 4.0)):
            num = phi_numeric(q, z, zs, gate)
            assert abs(num / phi_formula(q, z, zs, gate) - 1) < 1e-3
    assert abs(phi_numeric(q, 0, 0, False) * kappa * q / (2 * pi) - 1) < 1e-3
for s in (1.0, 6.0):
    val = quad(lambda q: j0(q * r0) * np.exp(-q * s), 0, 40 / s, limit=400)[0]
    assert abs(val * np.hypot(r0, s) - 1) < 1e-6

# Effective Bohr radius from diagonalized two-dimensional hydrogen
h = 0.005
r = h * (np.arange(6000) + 0.5)
kin = K / (2 * m * h**2)
off = -kin * (r[:-1] + h / 2) / np.sqrt(r[:-1] * r[1:])
e_h, u = eigh_tridiagonal(2 * kin - C / (kappa * r), off,
                          select='i', select_range=(0, 0))
mean_r = np.sum(u[:, 0]**2 * r)
assert abs(2 * mean_r / a_eff - 1) < 2e-3
assert abs(e_h[0] / (-2 * C * m / (kappa**2 * a0)) - 1) < 2e-3
assert abs(r0 / (2 * mean_r) / r_s - 1) < 2e-3


# Fermi energy by filling box states (two spins, two valleys)
box = 4000.0
g = np.arange(-400, 401)
levels = np.sort((g[:, None]**2 + g[None, :]**2).ravel())
levels = levels * K * (2 * pi / box)**2 / (2 * m)
for density in (0.001, 0.01, 0.1):
    filled = levels[:int(round(density * box**2 / 4))]
    ef = pi * K * density / (2 * m)
    assert abs(filled[-1] / ef - 1) < 0.01
    assert abs(filled.mean() / (ef / 2) - 1) < 0.01
    coul = C * np.sqrt(pi * density) / kappa
    assert abs(coul / filled[-1] / (2 * rs_formula(density)) - 1) < 0.01
e_f = pi * K * n / (2 * m)
e_c = C / (kappa * r0)

# Layer depth: variational formula, direct minimization, self-consistency
b = (48 * pi * m_z * (n_depl + 11 * n / 32) / (eps_si * a0))**(1 / 3)
dz = 0.04
zg = dz * np.arange(1, 1501)


def potentials(rho):
    beyond = 1 - cumulative_trapezoid(rho, zg, initial=0)
    pref = 4 * pi * C / eps_si
    return pref * n_depl * zg, pref * n * cumulative_trapezoid(beyond, zg, initial=0)


def trial_energy(bb):
    psi = zg * np.exp(-bb * zg / 2)
    psi /= np.sqrt(np.sum(psi**2) * dz)
    slope = np.diff(np.concatenate(([0.0], psi))) / dz
    v_d, v_e = potentials(psi**2)
    return (K / (2 * m_z) * np.sum(slope**2) * dz
            + np.sum(psi**2 * (v_d + v_e / 2)) * dz)


b_num = minimize_scalar(trial_energy, bounds=(0.3, 3), method='bounded',
                        options={'xatol': 1e-7}).x
assert abs(b_num / b - 1) < 5e-3   # grid error of slope and potential


def subbands(v, mass):
    t = K / (2 * mass * dz**2)
    return eigh_tridiagonal(2 * t + v, -t * np.ones(len(v) - 1),
                            select='i', select_range=(0, 1))


rho = b**3 / 2 * zg**2 * np.exp(-b * zg)
for _ in range(100):
    v_d, v_e = potentials(rho)
    e_sub, vec = subbands(v_d + v_e, m_z)
    new = vec[:, 0]**2 / dz
    change = np.max(abs(new - rho))
    rho = 0.5 * rho + 0.5 * new
assert change < 1e-7
depth_sc = np.sum(rho * zg) * dz
assert abs(3 / b / depth_sc - 1) < 0.12
gap_same = e_sub[1] - e_sub[0]
gap_other = subbands(v_d + v_e, m)[0][0] - e_sub[0]
assert min(gap_same, gap_other) > e_f

# Interaction at distance r, relative to C/(kappa r)
R_open = reflection(1.0, False)


def averaged_ratio(dist, z, w):
    za, zb = z[:, None], z[None, :]
    kern = 1 / np.hypot(dist, za - zb) + R_open / np.hypot(dist, za + zb)
    return kappa * dist / eps_si * (w @ kern @ w)


x, w = roots_genlaguerre(40, 2)
w = w / w.sum()
ratio_depth = averaged_ratio(r0, x / b, w)
ratio_far = averaged_ratio(10 * r0, x / b, w)
w_sc = rho[::3] / rho[::3].sum()
ratio_sc = averaged_ratio(r0, zg[::3], w_sc)
assert abs(ratio_sc / ratio_depth - 1) < 0.03
assert ratio_depth < ratio_far and abs(ratio_far - 1) < 0.02


def gate_change(thick):
    def f(q):
        form = (b / (b + q))**6 if thick else 1.0
        return j0(q * r0) * (reflection(q, True) - R_open) * form
    return kappa * r0 / eps_si * quad(f, 0, 3, limit=300)[0]


ratio_gate = 1 + gate_change(False)
ratio_both = ratio_depth + gate_change(True)
assert ratio_gate < 1 and ratio_both < ratio_depth

# Temperature, disorder, oxide field, tunnelling
kB = sc.k / sc.e
kT = kB * 300
eta = np.log(np.expm1(e_f / kT))
occ = quad(lambda y: 1 / (np.exp(y - eta) + 1), 0, 60)[0]
assert abs(occ * kT / e_f - 1) < 1e-6
kin300 = kT * quad(lambda y: y / (np.exp(y - eta) + 1), 0, 60)[0] / occ
broad = sc.hbar / (m * sc.m_e * mobility)
f_ox = 4 * pi * C * (n + n_depl) / eps_ox      # V/nm
wkb = 2 * quad(lambda s: np.sqrt(2 * m_ox * (barrier - f_ox * s) / K), 0, d_ox)[0]


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"density n: {n * 1e14:.1e} cm^-2")
print(f"depletion charge density: {n_depl * 1e14:.1e} cm^-2")
show("in-plane mass", m, "m0", 2)
show("mass normal to interface", m_z, "m0")
show("permittivity of silicon", eps_si, "", 1)
show("permittivity of oxide", eps_ox, "", 1)
show("mean permittivity", kappa, "", 1)
show("Bohr radius a0", a0, "nm", 5)
show("disc radius r0", r0, "nm")
show("effective Bohr radius", a_eff, "nm")
show("r_s", r_s)
show("r_s at 1e11 cm^-2", rs_formula(0.001), "", 2)
show("r_s at 1e13 cm^-2", rs_formula(0.1), "", 2)
show("r_s with silicon permittivity alone", rs_formula(n, eps_si), "", 2)
show("r_s with oxide permittivity alone", rs_formula(n, eps_ox), "", 2)
show("2D hydrogen, computed mean radius", mean_r, "nm", 4)
show("2D hydrogen, computed energy", 1e3 * e_h[0], "meV", 1)
show("Coulomb energy at r0", 1e3 * e_c, "meV", 2)
show("Fermi energy, two valleys", 1e3 * e_f, "meV", 2)
show("Coulomb energy / Fermi energy", e_c / e_f, "", 2)
show("mean kinetic energy at T=0", 1e3 * e_f / 2, "meV", 2)
show("variational b", b, "nm^-1")
show("mean depth 3/b", 3 / b, "nm", 2)
show("mean depth, self-consistent", depth_sc, "nm", 2)
show("interaction ratio at r0, depth included", ratio_depth)
show("same, self-consistent density", ratio_sc)
show("interaction ratio at 10 r0, depth included", ratio_far)
show("r_s times ratio, depth included", r_s * ratio_depth, "", 2)
show("oxide thickness", d_ox, "nm", 0)
show("interaction ratio at r0, gate only", ratio_gate)
show("r_s times ratio, gate only", r_s * ratio_gate, "", 2)
show("interaction ratio at r0, depth and gate", ratio_both)
show("r_s times ratio, depth and gate", r_s * ratio_both, "", 2)
show("gap to next subband, same valleys", 1e3 * gap_same, "meV", 1)
show("gap to lowest subband, other valleys", 1e3 * gap_other, "meV", 1)
show("Fermi temperature", e_f / kB, "K", 1)
show("kT at 4.2 K", 1e3 * kB * 4.2, "meV", 2)
show("kT at 300 K", 1e3 * kT, "meV", 2)
show("mean kinetic energy at 300 K, one subband", 1e3 * kin300, "meV", 2)
show("Coulomb / mean kinetic energy at T=0", 2 * e_c / e_f, "", 2)
show("Coulomb / mean kinetic energy at 300 K", e_c / kin300, "", 2)
show("mobility at low temperature", mobility * 1e4, "cm2/Vs", 0)
show("disorder broadening hbar/tau", 1e3 * broad, "meV", 2)
show("Fermi energy / broadening", e_f / broad, "", 1)
show("oxide field", 10 * f_ox, "MV/cm", 2)
show("oxide barrier", barrier, "eV", 1)
show("tunnelling mass in oxide", m_ox, "m0", 1)
show("log10 of tunnelling factor", -wkb / np.log(10), "", 0)
print("tests ok")
```

Printed output:

```
density n: 1.0e+12 cm^-2
depletion charge density: 1.0e+11 cm^-2
in-plane mass: 0.19 m0
mass normal to interface: 0.916 m0
permittivity of silicon: 11.7
permittivity of oxide: 3.9
mean permittivity: 7.8
Bohr radius a0: 0.05292 nm
disc radius r0: 5.642 nm
effective Bohr radius: 2.172 nm
r_s: 2.597
r_s at 1e11 cm^-2: 8.21
r_s at 1e13 cm^-2: 0.82
r_s with silicon permittivity alone: 1.73
r_s with oxide permittivity alone: 5.19
2D hydrogen, computed mean radius: 1.0862 nm
2D hydrogen, computed energy: -170.0 meV
Coulomb energy at r0: 32.72 meV
Fermi energy, two valleys: 6.30 meV
Coulomb energy / Fermi energy: 5.19
mean kinetic energy at T=0: 3.15 meV
variational b: 0.997 nm^-1
mean depth 3/b: 3.01 nm
mean depth, self-consistent: 2.84 nm
interaction ratio at r0, depth included: 0.855
same, self-consistent density: 0.871
interaction ratio at 10 r0, depth included: 0.997
r_s times ratio, depth included: 2.22
oxide thickness: 10 nm
interaction ratio at r0, gate only: 0.810
r_s times ratio, gate only: 2.10
interaction ratio at r0, depth and gate: 0.700
r_s times ratio, depth and gate: 1.82
gap to next subband, same valleys: 13.7 meV
gap to lowest subband, other valleys: 14.0 meV
Fermi temperature: 73.1 K
kT at 4.2 K: 0.36 meV
kT at 300 K: 25.85 meV
mean kinetic energy at 300 K, one subband: 27.47 meV
Coulomb / mean kinetic energy at T=0: 10.39
Coulomb / mean kinetic energy at 300 K: 1.19
mobility at low temperature: 10000 cm2/Vs
disorder broadening hbar/tau: 0.61 meV
Fermi energy / broadening: 10.3
oxide field: 0.51 MV/cm
oxide barrier: 3.1 eV
tunnelling mass in oxide: 0.5 m0
log10 of tunnelling factor: -53
tests ok
```
